# Kramers–Kronig relation and Hönl formula for $f'$

## Conventions and statement

Fields vary as $e^{-i\omega t}$, and $E=\hbar\omega$ is the photon energy. The forward scattering amplitude of an atom with $Z$ electrons is $-r_0 f(E)$, where $r_0=e^2/(4\pi\varepsilon_0 m c^2)$, $m$ is the electron mass, and

$$f(E)=Z+f'(E)-i f''(E).$$

With this time factor, $f''>0$ describes loss from the beam. The optical theorem gives the total cross-section

$$\sigma(E)=2r_0\lambda f''(E)=\frac{2r_0hc}{E}\,f''(E).$$

The atom is in its ground state and is treated nonrelativistically, in linear response and in the dipole approximation. Under these premises the following statements are derived below:

$$f'(E)=\frac{2}{\pi}\,P\!\!\int_0^\infty\frac{E'f''(E')}{E^2-E'^2}\,dE',\qquad \frac{2}{\pi}\int_0^\infty\frac{f''(E)}{E}\,dE=Z. \tag{1}$$

For a K edge at $E_K$ with oscillator strength $g$ and a cross-section proportional to $E^{-3}$ above the edge, the K-shell parts are

$$f''=\pi g\frac{E_K^2}{E^2}\;(E>E_K),\qquad f'=g\,\frac{E_K^2}{E^2}\,\ln\left\lvert\frac{E^2}{E_K^2}-1\right\rvert. \tag{2}$$

The second expression in (2) is the Hönl formula in the form used here. The smallest model for (1) is one damped mode. A continuous set of such modes gives (2).

## One damped mode

An electron of charge $-e$ is bound with resonance energy $E_s>0$ and damping energy $\Gamma>0$:

$$\ddot r+\frac{\Gamma}{\hbar}\dot r+\frac{E_s^2}{\hbar^2}r=-\frac{e}{m}\,\mathcal E e^{-i\omega t}.$$

Dividing its amplitude by that of a free electron in the same field gives

$$f_s(E)=\frac{E^2}{E^2-E_s^2+i\Gamma E}. \tag{3}$$

Here $Z=1$. With $a=E/E_s$ and $\rho=\Gamma/E_s$, separation into real and imaginary parts yields

$$f_s'=\frac{(1-\rho^2)a^2-1}{(a^2-1)^2+\rho^2a^2},\qquad f_s''=\frac{\rho a^3}{(a^2-1)^2+\rho^2a^2}. \tag{4}$$

The function (3) has four properties:

1. Both of its poles lie in the lower half of the complex $E$ plane, which expresses causality.
2. It tends to $Z=1$ as $\lvert E\rvert\to\infty$.
3. On the real axis $f_s(-E)=f_s(E)^*$, so $f_s'$ is even and $f_s''$ is odd.
4. It vanishes at $E=0$, because the electron is bound.

These properties suffice for (1). Let $f$ be any function that has them, with general $Z$, and that is smooth on the real axis. Then $f-Z$ is analytic in the upper half plane and vanishes at infinity. Cauchy's theorem, with the contour closed in the upper half plane and indented at $E'=E$, gives

$$P\!\!\int_{-\infty}^{\infty}\frac{f(E')-Z}{E'-E}\,dE'=i\pi\,[f(E)-Z].$$

Insert $f-Z=f'-if''$ and take the imaginary part:

$$f'(E)=\frac1\pi\,P\!\!\int_{-\infty}^{\infty}\frac{f''(E')}{E-E'}\,dE'.$$

Since $f''$ is odd, the energies $E'$ and $-E'$ combine through

$$\frac1{E-E'}-\frac1{E+E'}=\frac{2E'}{E^2-E'^2},$$

which is the first relation in (1). At $E=0$ the left side is $f'(0)=-Z$, and the right side is $-(2/\pi)\int_0^\infty f''/E'\,dE'$. This is the sum rule in (1).

For numbers, take an assumed damping ratio $\rho=$ 0.2. The table compares the closed form (4) with a numerical evaluation of the principal-value integral in (1), into which $f_s''$ alone enters.

| $E/E_s$ | $f_s''$ from (4) | $f_s'$ from (4) | $f_s'$ from the integral (1) |
|---|---|---|---|
| 1/2 | 0.0437 | −1.33 | −1.33 |
| 1 | 5.00 | −1.00 | −1.00 |
| 3/2 | 0.408 | 0.702 | 0.702 |

At resonance $f_s'=-1$ for every $\rho$: the total amplitude is then purely imaginary, and its real part $1+f_s'$ vanishes.

## From modes to an edge

In the dipole approximation the atom responds as a set of modes with transition energies $E_s$ and oscillator strengths $g_s$. By the Thomas–Reiche–Kuhn sum rule these strengths add up to $Z$. As $\Gamma\to0$, the absorption of one mode contracts to its resonance. The sum rule fixes its weight, so for $E>0$

$$f''(E)=\frac{\pi}{2}\sum_s g_sE_s\,\delta(E-E_s),\qquad f'(E)=\sum_s\frac{g_s}{E^2/E_s^2-1}. \tag{5}$$

The second expression follows from the first through (1), at energies away from the resonances.

Now let the K-shell cross-section be proportional to $E^{-3}$ above $E_K$ and zero below. Since $\sigma\propto f''/E$, the absorptive part has the form $f''=A\,E_K^2/E^2$. Its total strength is

$$g=\frac2\pi\int_{E_K}^\infty \frac{A E_K^2}{E^3}\,dE=\frac A\pi,$$

so $A=\pi g$. By (5), the strength per unit transition energy is

$$\frac{dg_s}{dE_s}=\frac{2}{\pi}\frac{f''(E_s)}{E_s}=\frac{2gE_K^2}{E_s^3}.$$

Introduce $t=E_K^2/E_s^2$, which runs from 1 at the edge to 0 at infinite transition energy. Then $\lvert dt\rvert=2E_K^2\,\lvert dE_s\rvert/E_s^3$, and the strength is $g\,dt$. An $E^{-3}$ edge is therefore a uniform distribution of modes in $t$. With $x=E/E_K$, the sum (5) becomes

$$f'=g\,P\!\!\int_0^1\frac{dt}{x^2t-1}=\frac{g}{x^2}\ln\lvert x^2-1\rvert, \tag{6}$$

which is (2).

The shape of $f'$ follows from (6):

- **Below the edge**, $f'=-g\,(1+x^2/2+x^4/3+\dots)$. It starts at $-g$, as the sum rule requires, and falls monotonically to $-\infty$ at $x=1$.
- **Above the edge**, $f'$ rises and changes sign at $E=\sqrt2\,E_K$.
- **The maximum** is found with $v=x^2-1$. The derivative of (6) vanishes when $\ln v=1+1/v$. Since $\ln v-1-1/v$ increases with $v$, this condition has one root, $v=1/W(1/e)$, where $W$ is the principal Lambert function. The maximum is $f'=g\,W(1/e)=$ 0.278 $g$, at $E=$ 2.14 $E_K$.

## Two modes in place of the edge

The integral (6) can be compared with a model that has just two undamped modes. Give each the strength $g/2$ and place them at the two Gauss–Legendre points of the interval $0<t<1$,

$$t_\pm=\frac12\pm\frac1{2\sqrt3}.$$

Their transition energies $E_K/\sqrt{t_\pm}$ are 1.13 $E_K$ and 2.18 $E_K$. Since $t_++t_-=1$ and $t_+t_-=1/6$, equation (5) gives

$$f'_{(2)}=\frac g2\left(\frac1{x^2t_+-1}+\frac1{x^2t_--1}\right)=-\,\frac{3g\,(2-x^2)}{6-6x^2+x^4}. \tag{7}$$

The two-point rule integrates polynomials in $t$ up to third degree without error. Therefore (7) and (6) have the same expansion in $x$ through $x^6$, and they first differ in the term $x^8$. At $x=1/2$ the two modes give $f'_{(2)}/g=$ −1.15068, and the edge gives $f'/g=$ −1.15073.

At $x=1$ the difference is qualitative. The two modes give the finite value $-3g$, and their $f'$ has simple poles at the two transition energies. The continuous distribution has no such poles: its singularity is a logarithm at the edge.

## The cusp and its cut-off

As $E\to E_K$, equation (6) becomes

$$f'\to g\,\ln\frac{2\lvert E-E_K\rvert}{E_K}. \tag{8}$$

The weight of the logarithm is $g=\Delta f''/\pi$, where $\Delta f''=\pi g$ is the jump in $f''$. The same weight follows from (1) for any absorption that jumps by $\Delta f''$ at $E_K$ and is smooth on either side. A step of this height between $E_K$ and $E_K+b$, with fixed $b>0$, contributes

$$\frac{\Delta f''}{\pi}\,P\!\!\int_{E_K}^{E_K+b}\frac{dE'}{E-E'}=\frac{\Delta f''}{\pi}\ln\left\lvert\frac{E-E_K}{E_K+b-E}\right\rvert,$$

and the rest of $f''$ is continuous at the edge and adds a bounded term there.

A finite core width removes the divergence. Represent it by giving every K-shell mode the same damping $\Gamma$, and write $\gamma=\Gamma/E_K$ and $q=x^2+i\gamma x$. Integration of (3) over the uniform distribution in $t$ gives, for $x>0$,

$$g+f'-if''=g x^2\int_0^1\frac{t\,dt}{qt-1}=g\,\frac{x^2}{q}\left[1+\frac{\ln(1-q)}{q}\right], \tag{9}$$

with the principal branch of the logarithm. At the edge $1-q=-i\gamma$, so $\ln(1-q)=\ln\gamma-i\pi/2$. The real part is

$$f'(E_K)=g\left[-\frac{\gamma^2}{1+\gamma^2}+\frac{(1-\gamma^2)\ln\gamma-\pi\gamma}{(1+\gamma^2)^2}\right]. \tag{10}$$

For $\gamma\to0$ this approaches $g\ln(\Gamma/E_K)$, while $f''(E_K)$ approaches $\pi g/2$, half the jump. Comparison with (8) shows that the logarithm is cut off at the distance $\lvert E-E_K\rvert=\Gamma/2$.

## A metal line at two photon energies

Consider a model metal line on a chip, made of one kind of atom. Its assumed parameters are an edge energy $E_K=$ 7100 eV, a K-shell oscillator strength $g=$ 1.2, a core width $\Gamma=$ 1.5 eV, an atomic number $Z=$ 26 and a number density of 8.5 × 10²² cm⁻³. The remaining strength $Z-g$ is assumed to respond as free electrons, so it contributes $Z-g$ to $f$ and nothing to $f'$ or $f''$.

Two beams are used, with photon energies of 6900 eV, below the edge, and 8000 eV, above it. Equation (2) gives:

| photon energy (eV) | $f'$ | $f''$ | $Z+f'$ |
|---|---|---|---|
| 6900 | −3.67 | 0 | 22.3 |
| 8000 | −1.24 | 2.97 | 24.8 |

The beam below the edge has the larger reduction of the real amplitude, although the K shell does not absorb it in the undamped model. This is the content of (1): $f'$ at one energy is set by absorption at all energies. The forward intensity scattered per atom is proportional to $\lvert f\rvert^2=(Z+f')^2+f''^2$. For equal incident intensity, its value in the lower-energy beam is 0.802 times that in the higher-energy beam.

The two-mode model (7) gives $f'_{(2)}=$ −3.10 at the lower photon energy. Its magnitude is smaller than that of the edge result, because it lacks the logarithmic singularity at $E_K$.

Replacing (2) by the damped expression (9) changes $f'$ by less than one hundredth of its value at either photon energy. At the edge itself the width determines the result: equation (10) gives $f'(E_K)=$ −10.2, where (2) diverges.

At the higher photon energy the K-shell cross-section is $2r_0\lambda f''=$ 2.59 × 10⁻²⁰ cm². For normal incidence on a line 500 nm thick, the K shell removes the fraction $1-e^{-n\sigma d}=$ 10.4 percent of the beam, where $n$ is the number density and $d$ the thickness.

The jump of the cross-section at the edge also determines the strength of the cusp. From $\Delta f''=\pi g$,

$$g=\frac{E_K\,\Delta\sigma}{2\pi r_0hc}.$$

Within the $E^{-3}$ model, the edge energy and the absorption jump thus fix the undamped K-shell $f'$ at every photon energy other than $E_K$.